# Dudarev Energy of a Two-Orbital Occupation Matrix with Equal Entries: verification in Python

```python
"""
Result under test: for one spin channel with occupation matrix
n = [[1/2, 1/2], [1/2, 1/2]] the Dudarev energy (U/2) Tr(n - n^2) is zero,
while the diagonal-only expression (U/2) sum_m (n_mm - n_mm^2) gives U/4.

Symbols: U = effective parameter (average Coulomb minus average exchange J), eV;
n = occupation matrix of one spin channel in real d orbitals.
Crystal axes are x, y, z. The local axes are xl = (x + y)/sqrt(2),
yl = (y - x)/sqrt(2), and z. At one of the two Ti sites in the rutile cell,
two Ti-O bonds lie along xl and the other four lie in the yl-z plane, at
roughly 45 degrees to yl and z, so yl*z is an eg orbital and xl*z a t2g one.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

U = 4.0             # eV, rough size for Ti 3d
J = 0.6             # eV, rough size
U_coulomb = U + J   # eV


def dudarev(spin_matrices):
    return 0.5 * U * sum(np.trace(n - n @ n) for n in spin_matrices)


def diagonal_only(spin_matrices):
    return 0.5 * U * sum(np.sum(np.diag(n) - np.diag(n) ** 2)
                         for n in spin_matrices)


# Angular quadrature, exact for the polynomial degrees needed here
cos_t, w_t = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
weight = (w_t[:, None] * np.full(24, 2 * np.pi / 24)).ravel()
st = np.sqrt(1 - ct ** 2)
x, y, z = (st * np.cos(ph)).ravel(), (st * np.sin(ph)).ravel(), ct.ravel()
c1 = np.sqrt(15 / (4 * np.pi))
c0 = np.sqrt(5 / (16 * np.pi))
# basis order: xz, yz, xy, x2-y2, 3z2-r2
basis = np.array([c1 * x * z, c1 * y * z, c1 * x * y,
                  0.5 * c1 * (x ** 2 - y ** 2), c0 * (3 * z ** 2 - 1)])
assert np.allclose((basis * weight) @ basis.T, np.eye(5), atol=1e-12)


def project(orbital):
    return (basis * weight) @ orbital


# Occupation matrix of one electron in the local orbital xl*z
xl, yl = (x + y) / np.sqrt(2), (y - x) / np.sqrt(2)
v = project(c1 * xl * z)
assert np.allclose(v[2:], 0, atol=1e-12)
n5 = np.outer(v, v)
n = n5[:2, :2]
assert np.allclose(n, 0.5, atol=1e-12)
eigenvalues = np.linalg.eigvalsh(n)
assert np.allclose(eigenvalues, [0, 1], atol=1e-12)
E_full, E_diag = dudarev([n]), diagonal_only([n])
assert abs(E_full) < 1e-12
assert abs(E_diag - U / 4) < 1e-12

# Error of the diagonal formula as the orbital turns away from the basis
angles = np.radians([0, 15, 30, 45, 60, 90])
errors = []
for angle in angles:
    u = project(c1 * (np.cos(angle) * x + np.sin(angle) * y) * z)
    m = np.outer(u, u)
    assert abs(dudarev([m])) < 1e-12
    errors.append(diagonal_only([m]) - dudarev([m]))
errors = np.array(errors)
assert np.allclose(errors, U / 4 * np.sin(2 * angles) ** 2, atol=1e-12)

# A true half-and-half mixture has the same diagonal but a real energy
mixture = np.diag([0.5, 0.5])
E_mixture = dudarev([mixture])
assert abs(E_mixture - U / 4) < 1e-12


# Potentials by central differences, each matrix entry varied on its own
def potential(energy, matrix, h=1e-4):
    result = np.zeros_like(matrix)
    for i in range(2):
        for j in range(2):
            step = np.zeros_like(matrix)
            step[j, i] = h
            result[i, j] = (energy([matrix + step])
                            - energy([matrix - step])) / (2 * h)
    return result


V_full = potential(dudarev, n)
V_diag = potential(diagonal_only, n)
assert np.allclose(V_full, U * (np.eye(2) / 2 - n), atol=1e-8)
levels = np.linalg.eigvalsh(V_full)
assert np.allclose(levels, [-U / 2, U / 2], atol=1e-8)
filled = np.array([1, 1]) / np.sqrt(2)
assert abs(filled @ V_full @ filled + U / 2) < 1e-8
assert np.allclose(V_diag, 0, atol=1e-8)

# Coulomb integrals (ac|bd) of the d shell from Slater integrals F0, F2, F4
cos_gamma = np.clip(np.outer(x, x) + np.outer(y, y) + np.outer(z, z), -1, 1)
pairs = np.einsum("ap,cp,p->acp", basis, basis, weight)


def coulomb_tensor(F0, F2, F4):
    kernel = np.polynomial.legendre.legval(cos_gamma, [F0, 0, F2, 0, F4])
    flat = pairs.reshape(25, -1)
    return (flat @ kernel @ flat.T).reshape(5, 5, 5, 5)


def hf_minus_double_counting(spins, G, Uc, Jx):
    total = sum(spins)
    hartree = 0.5 * np.einsum("acbd,ac,bd->", G, total, total)
    exchange = 0.5 * sum(np.einsum("acbd,ad,bc->", G, s, s) for s in spins)
    N = np.trace(total)
    double = 0.5 * Uc * N * (N - 1) - 0.5 * Jx * sum(
        np.trace(s) * (np.trace(s) - 1) for s in spins)
    return hartree - exchange - double


# Dudarev form from the explicit Hartree-Fock sum, random occupations
G_flat = coulomb_tensor(U, 0, 0)
rng = np.random.default_rng(3)
for _ in range(5):
    spins = []
    for _ in range(2):
        q, _r = np.linalg.qr(rng.normal(size=(5, 5)))
        spins.append(q @ np.diag(rng.uniform(size=5)) @ q.T)
    assert abs(hf_minus_double_counting(spins, G_flat, U, 0)
               - dudarev(spins)) < 1e-10
    off = sum(np.sum(s ** 2) - np.sum(np.diag(s) ** 2) for s in spins)
    assert abs(diagonal_only(spins) - dudarev(spins) - U / 2 * off) < 1e-10

# Orbital-dependent interaction; F4/F2 = 0.625 is the usual atomic ratio
F2 = 14 * J / 1.625
F4 = 0.625 * F2
G = coulomb_tensor(U_coulomb, F2, F4)
direct = np.einsum("aabb->ab", G)
exch = np.einsum("abba->ab", G)
assert abs(direct.mean() - U_coulomb) < 1e-10
assert abs((direct - exch).sum() / 20 - U) < 1e-10
empty = np.zeros((5, 5))
E_aniso_pure = hf_minus_double_counting([n5, empty], G, U_coulomb, J)
assert abs(E_aniso_pure) < 1e-10

# Covalent shell: rough occupations from bonding with oxygen
f_defect, f_sigma, f_pi = 0.90, 0.25, 0.05
local = [c1 * xl * z, c0 * (3 * xl ** 2 - 1), c1 * yl * z,
         c1 * xl * yl, 0.5 * c1 * (yl ** 2 - z ** 2)]
W = np.array([project(orbital) for orbital in local]).T
assert np.allclose(W.T @ W, np.eye(5), atol=1e-12)
f_up = np.array([f_defect, f_sigma, f_sigma, f_pi, f_pi])
f_down = np.array([f_pi, f_sigma, f_sigma, f_pi, f_pi])
shell = [W @ np.diag(f) @ W.T for f in (f_up, f_down)]
E_cov = dudarev(shell)
E_cov_diag = diagonal_only(shell)
E_cov_aniso = hf_minus_double_counting(shell, G, U_coulomb, J)
assert abs(E_cov - U / 2 * sum(np.sum(f * (1 - f))
                               for f in (f_up, f_down))) < 1e-10
assert E_cov_diag > E_cov

# Thermal averaging over a second t2g orbital
temperature, splitting = 358.0, 0.3     # K, eV
kT = k_boltzmann * temperature / e_charge
p_upper = 1 / (1 + np.exp(splitting / kT))
E_thermal = dudarev([np.diag([1 - p_upper, p_upper])])
assert E_thermal < 0.01 * E_diag

# One electron shared equally by two sites: on-site blocks of the full state
two_site = np.array([1, 0, 1, 0]) / np.sqrt(2)
density = np.outer(two_site, two_site)
E_shared = dudarev([density[:2, :2]]) + dudarev([density[2:, 2:]])
assert abs(E_shared - E_diag) < 1e-12


def show(label, value, unit="eV", digits=4):
    value = 0.0 if abs(value) < 1e-9 else value
    print(f"{label}: {value:.{digits}f} {unit}")


show("Effective U", U)
show("Exchange J", J)
show("Average Coulomb U_C", U_coulomb)
for i, name_i in enumerate(("xz", "yz")):
    for j, name_j in enumerate(("xz", "yz")):
        show(f"n[{name_i},{name_j}]", n[i, j], "(no unit)")
show("Smaller eigenvalue of n", eigenvalues[0], "(no unit)")
show("Larger eigenvalue of n", eigenvalues[1], "(no unit)")
show("Trace of n", np.trace(n), "(no unit)")
show("Trace of n squared", np.trace(n @ n), "(no unit)")
show("Dudarev energy", E_full)
show("Diagonal-only energy", E_diag)
show("Dudarev energy of diag(1/2,1/2)", E_mixture)
for angle, error in zip(np.degrees(angles), errors):
    show(f"Diagonal-only error at {angle:.0f} degrees", error)
show("Potential on filled orbital", levels[0])
show("Potential on empty orbital", levels[1])
show("Largest diagonal-only potential entry", np.abs(V_diag).max())
show("Electron shared by two sites, Dudarev energy", E_shared)
show("Covalent model: defect orbital occupation", f_defect, "(no unit)", 2)
show("Covalent model: each sigma (eg) occupation", f_sigma, "(no unit)", 2)
show("Covalent model: each other t2g occupation", f_pi, "(no unit)", 2)
show("Covalent shell, Dudarev energy", E_cov)
show("Covalent shell, diagonal-only energy", E_cov_diag)
show("Covalent shell, diagonal-only error", E_cov_diag - E_cov)
show("Slater integral F2", F2)
show("Slater integral F4", F4)
show("Pure electron, anisotropic functional", E_aniso_pure)
show("Covalent shell, anisotropic functional", E_cov_aniso)
show("Covalent shell, anisotropic minus Dudarev", E_cov_aniso - E_cov)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT)
show("Assumed t2g splitting", splitting, "eV", 2)
show("Thermal occupation of upper orbital", p_upper, "(no unit)", 6)
show("Dudarev energy of thermal average", E_thermal, "eV", 6)
print("PASS")
```

Running it gives:

```
Effective U: 4.0000 eV
Exchange J: 0.6000 eV
Average Coulomb U_C: 4.6000 eV
n[xz,xz]: 0.5000 (no unit)
n[xz,yz]: 0.5000 (no unit)
n[yz,xz]: 0.5000 (no unit)
n[yz,yz]: 0.5000 (no unit)
Smaller eigenvalue of n: 0.0000 (no unit)
Larger eigenvalue of n: 1.0000 (no unit)
Trace of n: 1.0000 (no unit)
Trace of n squared: 1.0000 (no unit)
Dudarev energy: 0.0000 eV
Diagonal-only energy: 1.0000 eV
Dudarev energy of diag(1/2,1/2): 1.0000 eV
Diagonal-only error at 0 degrees: 0.0000 eV
Diagonal-only error at 15 degrees: 0.2500 eV
Diagonal-only error at 30 degrees: 0.7500 eV
Diagonal-only error at 45 degrees: 1.0000 eV
Diagonal-only error at 60 degrees: 0.7500 eV
Diagonal-only error at 90 degrees: 0.0000 eV
Potential on filled orbital: -2.0000 eV
Potential on empty orbital: 2.0000 eV
Largest diagonal-only potential entry: 0.0000 eV
Electron shared by two sites, Dudarev energy: 1.0000 eV
Covalent model: defect orbital occupation: 0.90 (no unit)
Covalent model: each sigma (eg) occupation: 0.25 (no unit)
Covalent model: each other t2g occupation: 0.05 (no unit)
Covalent shell, Dudarev energy: 2.1550 eV
Covalent shell, diagonal-only energy: 2.6775 eV
Covalent shell, diagonal-only error: 0.5225 eV
Slater integral F2: 5.1692 eV
Slater integral F4: 3.2308 eV
Pure electron, anisotropic functional: 0.0000 eV
Covalent shell, anisotropic functional: 2.1551 eV
Covalent shell, anisotropic minus Dudarev: 0.0001 eV
Temperature: 358 K
Thermal energy kT: 0.0309 eV
Assumed t2g splitting: 0.30 eV
Thermal occupation of upper orbital: 0.000060 (no unit)
Dudarev energy of thermal average: 0.000239 eV
PASS
```
